**Intrinsic and parasitic-limited cutoff of a 15 nm channel**

The program tests $f_T=v/(2\pi L)$, where $f_T$ is the extrapolated unity-current-gain frequency, $L$ the channel length and $v$ the transit-time average velocity. For 15 nm and $3\times10^7$ cm/s the output gives 3.18 THz. It integrates the continuity equation for a uniform and an accelerating velocity profile, and asserts the low-frequency gain and the unity-gain crossing at $\omega\tau=\pi/3$, with $\tau=L/v$. This crossing holds for carriers that share one speed at each position and do not feel the field of their own signal charge. A sum over two-dimensional wave vectors is compared with the Fermi-gas density and current, and a self-consistent gate-charge solution with the series capacitance. Monte Carlo trajectories test the delay caused by backscattering, nodal equations test the circuit formula, and wave matching tests the thick-barrier tunnelling formula. With the listed rough parasitic capacitance, access resistance and output conductance, the cutoff at fixed carrier velocity falls to 0.57 THz.

## Check in Python

```python
"""Intrinsic transit-limited cutoff of a ballistic channel.
Result under test: f_T = 1/(2 pi tau) = v/(2 pi L), where L is the channel
length, tau the transit time and v = L/tau the average carrier velocity.
f_T is the unity-current-gain frequency extrapolated from low frequency.
Also sized: finite frequency, degeneracy, scattering, parasitics, tunnelling.
Fermi-gas and barrier calculations use atomic units (suffix _au).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

# Inputs: SI unless the name says otherwise
length = 15e-9
velocity = 3e5
temperature = 300.0
mass = 0.045                 # in electron masses
mobility = 0.8               # m2/Vs
eps_r, thickness = 15.0, 5e-9
c_par = 0.4e-9               # F/m, equal to 0.4 fF/um
r_side = 100e-6              # ohm m, equal to 100 ohm um
g_ds = 300.0                 # S/m, equal to 0.3 mS/um
drain_ev, gap_ev = 0.5, 0.7

hartree_ev = sc.physical_constants["Hartree energy in eV"][0]
hartree_j = sc.physical_constants["Hartree energy"][0]
bohr = sc.physical_constants["Bohr radius"][0]
v_unit = sc.physical_constants["atomic unit of velocity"][0]
kt_ev = sc.k * temperature / sc.e
kt_au = kt_ev / hartree_ev

tau = length / velocity
f_t = 1 / (2 * np.pi * tau)


# Continuity equation, with position in L and time in tau
def current_gain(omega, speed):
    def rhs(x, y):
        density = y[0] / speed(x)
        return [-1j * omega * density, density]
    sol = solve_ivp(rhs, (0, 1), np.array([1, 0], complex),
                    rtol=1e-9, atol=1e-11)
    drain_current, charge = sol.y[:, -1]
    return abs(drain_current / (1j * omega * charge))


def uniform(x):
    return 1.0


def accelerated(x):
    return np.sqrt(0.5**2 + (1.5**2 - 0.5**2) * x)


crossings = []
for profile in (uniform, accelerated):
    assert abs(quad(lambda x: 1 / profile(x), 0, 1)[0] - 1) < 1e-8
    assert abs(0.01 * current_gain(0.01, profile) - 1) < 1e-4
    for w in (0.4, 1.7):
        expected = 1 / (2 * np.sin(w / 2))
        assert abs(current_gain(w, profile) / expected - 1) < 1e-6
    crossings.append(brentq(lambda w: current_gain(w, profile) - 1, 0.5, 2))
assert np.allclose(crossings, np.pi / 3, rtol=1e-6)
f_cross = crossings[0] / (2 * np.pi * tau)
arithmetic_mean = quad(accelerated, 0, 1)[0] * velocity


# Forward-moving half of a two-dimensional Fermi gas
def density_au(eta):
    return mass * kt_au / (2 * np.pi) * np.logaddexp(0, eta)


def flux_au(eta):
    top = np.sqrt(max(eta, 0) + 40)
    integral = quad(lambda u: u * u * expit(eta - u * u), 0, top,
                    epsabs=0, epsrel=1e-10, limit=300)[0]
    return (2 * mass * kt_au)**1.5 * integral / (np.pi**2 * mass)


def mean_speed(eta):
    return flux_au(eta) / density_au(eta) * v_unit


def differential_speed(eta, h=0.01):
    return ((flux_au(eta + h) - flux_au(eta - h))
            / (density_au(eta + h) - density_au(eta - h)) * v_unit)


eta = brentq(lambda z: mean_speed(z) - velocity, -8, 20)
step = 0.02
ux = (np.arange(400) + 0.5) * step
uy = (np.arange(-400, 400) + 0.5) * step
occupation = expit(eta - ux[:, None]**2 - uy[None, :]**2)
k_scale = np.sqrt(2 * mass * kt_au)
cell = 2 * (step * k_scale / (2 * np.pi))**2
n_sum = cell * occupation.sum()
j_sum = cell * (occupation * ux[:, None]).sum() * k_scale / mass
assert abs(n_sum / density_au(eta) - 1) < 1e-3
assert abs(j_sum / flux_au(eta) - 1) < 1e-3
assert abs(differential_speed(-8) / mean_speed(-8) - 1) < 1e-3
assert abs(differential_speed(60) / mean_speed(60) - 1.5) < 2e-3
v_thermal = np.sqrt(2 * kt_au / (np.pi * mass)) * v_unit
assert abs(mean_speed(-8) / v_thermal - 1) < 1e-3
v_diff = differential_speed(eta)
f_degenerate = v_diff / (2 * np.pi * length)

# Gate capacitance: series formula against a self-consistent solution
c_ins_au = eps_r / (4 * np.pi * thickness / bohr)
c_q_au = mass / (2 * np.pi) * expit(eta)
c_area_au = 1 / (1 / c_ins_au + 1 / c_q_au)


def gate_potential(z):
    return kt_au * z + density_au(z) / c_ins_au


dv = 1e-3 * kt_au
bias = gate_potential(eta)
z_low, z_high = [brentq(lambda z: gate_potential(z) - bias - s * dv,
                        eta - 1, eta + 1, xtol=1e-13) for s in (-1, 1)]
c_numeric = (density_au(z_high) - density_au(z_low)) / (2 * dv)
assert abs(c_numeric / c_area_au - 1) < 1e-5
cap_unit = sc.e**2 / hartree_j / bohr**2
c_area = c_area_au * cap_unit
g_m = c_area * velocity
c_int = c_area * length


# Backscattering: charge/current = total dwell time/transmitted carriers
def monte_carlo_delay(ratio, count=300000):
    rng = np.random.default_rng(7)
    x, direction = np.zeros(count), 1
    dwell, transmitted = 0.0, 0
    while x.size:
        path = rng.exponential(1 / ratio, x.size)
        room = 1 - x if direction == 1 else x
        dwell += np.minimum(path, room).sum()
        stays = path < room
        if direction == 1:
            transmitted += np.count_nonzero(~stays)
        x = x[stays] + direction * path[stays]
        direction = -direction
    return dwell / transmitted


einstein_factor = np.logaddexp(0, eta) / expit(eta)
diffusion = mobility * kt_ev * einstein_factor
free_path = 2 * diffusion / velocity
ratio = length / free_path
for r in (ratio, 1.0):
    assert abs(monte_carlo_delay(r) / (1 + r) - 1) < 0.01
f_scattered = f_t / (1 + ratio)

# Parasitics: delay formula against nodal circuit equations
c_gs, c_gd = c_int + c_par / 2, c_par / 2
r_total = 2 * r_side
f_cap = g_m / (2 * np.pi * (c_int + c_par))
delay = (c_gs + c_gd) * (1 + g_ds * r_total) / g_m + c_gd * r_total
f_full = 1 / (2 * np.pi * delay)


def nodal_cutoff(rs, rd, gds, f_probe=1e9):
    a = 2j * np.pi * f_probe * c_gs
    b = 2j * np.pi * f_probe * c_gd
    matrix = np.array([[a + b, -a, -b],
                       [-a - g_m, 1 / rs + a + g_m + gds, -gds],
                       [g_m - b, -g_m - gds, 1 / rd + b + gds]])
    nodes = np.linalg.solve(matrix, np.array([1, 0, 0], complex))
    return f_probe * abs(nodes[2] / rd)


assert abs(nodal_cutoff(r_side, r_side, g_ds) / f_full - 1) < 1e-3
assert abs(nodal_cutoff(1e-10, 1e-10, 0) / f_cap - 1) < 1e-3

# Tunnelling 0.1 eV below the top of a 0.2 eV rectangular barrier
barrier_ev, energy_ev = 0.2, 0.1
k = np.sqrt(2 * mass * energy_ev / hartree_ev)
kappa = np.sqrt(2 * mass * (barrier_ev - energy_ev) / hartree_ev)
decay = np.exp(-kappa * length / bohr)
# Unknowns: reflected, two barrier amplitudes, transmitted
matching = np.array([[1, -1, -decay, 0],
                     [-1j * k, kappa, -kappa * decay, 0],
                     [0, decay, 1, -1],
                     [0, -kappa * decay, kappa, -1j * k]])
waves = np.linalg.solve(matching, np.array([-1, -1j * k, 0, 0]))
tunnel = abs(waves[3])**2
assert abs(abs(waves[0])**2 + tunnel - 1) < 1e-10
thick_barrier = (16 * energy_ev * (barrier_ev - energy_ev)
                 / barrier_ev**2 * decay**2)
assert abs(tunnel / thick_barrier - 1) < 1e-3
thermal_factor = np.exp(-(barrier_ev - energy_ev) / kt_ev)

# Parabolic-band average speed if the full drain drop were uniform
v_end = np.sqrt(velocity**2 + 2 * drain_ev * sc.e / (mass * sc.m_e))
v_drop = (velocity + v_end) / 2
time_drop = quad(lambda x: 1 / np.sqrt(
    velocity**2 + (v_end**2 - velocity**2) * x), 0, 1)[0]
assert abs(v_drop * time_drop - 1) < 1e-7


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Channel length", length * 1e9, "nm")
show("Average velocity", velocity * 100, "cm/s")
show("Transit time", tau * 1e12, "ps")
show("Inverse transit time", 1e-12 / tau, "THz")
show("Intrinsic cutoff f_T", f_t / 1e12, "THz")
show("Unity-gain crossing, one-speed model", f_cross / 1e12, "THz")
show("Crossing divided by f_T", f_cross / f_t)
show("Accelerated example, entry speed", 50 * velocity, "cm/s")
show("Accelerated example, exit speed", 150 * velocity, "cm/s")
show("Its arithmetic mean over position", arithmetic_mean * 100, "cm/s")
show("Temperature", temperature, "K")
show("Thermal energy", kt_ev, "eV")
show("Effective mass", mass, "electron masses")
show("Dilute-gas injection velocity", v_thermal * 100, "cm/s")
show("Fermi level above band edge / kT", eta)
show("Forward carrier density", density_au(eta) / bohr**2 / 1e4, "cm^-2")
show("Differential velocity dJ/dn", v_diff * 100, "cm/s")
show("Differential / average velocity", v_diff / velocity)
show("f_T with velocity modulation", f_degenerate / 1e12, "THz")
show("Mobility", mobility * 1e4, "cm2/Vs")
show("Einstein degeneracy factor", einstein_factor)
show("Backscattering length", free_path * 1e9, "nm")
show("L / backscattering length", ratio)
show("f_T with backscattering", f_scattered / 1e12, "THz")
show("Insulator relative permittivity", eps_r)
show("Insulator thickness", thickness * 1e9, "nm")
show("Insulator capacitance", c_ins_au * cap_unit * 100, "uF/cm2")
show("Quantum capacitance", c_q_au * cap_unit * 100, "uF/cm2")
show("Series gate capacitance", c_area * 100, "uF/cm2")
show("Transconductance at fixed velocity", g_m * 1e-3, "mS/um")
show("Intrinsic capacitance", c_int * 1e9, "fF/um")
show("Parasitic capacitance", c_par * 1e9, "fF/um")
show("f_T with parasitic capacitance", f_cap / 1e12, "THz")
show("Access resistance per side", r_side * 1e6, "ohm um")
show("Output conductance", g_ds * 1e-3, "mS/um")
show("Total delay with all parasitics", delay * 1e12, "ps")
show("f_T with all parasitics", f_full / 1e12, "THz")
show("Tunnelling barrier height", barrier_ev, "eV")
show("Tunnelling carrier energy", energy_ev, "eV")
show("Tunnelling probability", tunnel)
show("Thermal factor for remaining barrier", thermal_factor)
show("Drain energy", drain_ev, "eV")
show("Band gap", gap_ev, "eV")
show("Mean field for full drain drop", drain_ev / length / 1e8, "MV/cm")
show("Parabolic average speed, uniform drop", v_drop * 100, "cm/s")
show("Corresponding f_T", v_drop / (2 * np.pi * length) / 1e12, "THz")
print("OK")
```

Running it gives:

```
Channel length: 15 nm
Average velocity: 3e+07 cm/s
Transit time: 0.05 ps
Inverse transit time: 20 THz
Intrinsic cutoff f_T: 3.183 THz
Unity-gain crossing, one-speed model: 3.333 THz
Crossing divided by f_T: 1.047
Accelerated example, entry speed: 1.5e+07 cm/s
Accelerated example, exit speed: 4.5e+07 cm/s
Its arithmetic mean over position: 3.25e+07 cm/s
Temperature: 300 K
Thermal energy: 0.02585 eV
Effective mass: 0.045 electron masses
Dilute-gas injection velocity: 2.536e+07 cm/s
Fermi level above band edge / kT: 0.8482
Forward carrier density: 2.927e+11 cm^-2
Differential velocity dJ/dn: 3.476e+07 cm/s
Differential / average velocity: 1.159
f_T with velocity modulation: 3.688 THz
Mobility: 8000 cm2/Vs
Einstein degeneracy factor: 1.72
Backscattering length: 237.2 nm
L / backscattering length: 0.06324
f_T with backscattering: 2.994 THz
Insulator relative permittivity: 15
Insulator thickness: 5 nm
Insulator capacitance: 2.656 uF/cm2
Quantum capacitance: 1.054 uF/cm2
Series gate capacitance: 0.7548 uF/cm2
Transconductance at fixed velocity: 2.264 mS/um
Intrinsic capacitance: 0.1132 fF/um
Parasitic capacitance: 0.4 fF/um
f_T with parasitic capacitance: 0.7022 THz
Access resistance per side: 100 ohm um
Output conductance: 0.3 mS/um
Total delay with all parasitics: 0.2802 ps
f_T with all parasitics: 0.5679 THz
Tunnelling barrier height: 0.2 eV
Tunnelling carrier energy: 0.1 eV
Tunnelling probability: 0.0001332
Thermal factor for remaining barrier: 0.0209
Drain energy: 0.5 eV
Band gap: 0.7 eV
Mean field for full drain drop: 0.3333 MV/cm
Parabolic average speed, uniform drop: 1.15e+08 cm/s
Corresponding f_T: 12.2 THz
OK
```
